# Water and H2 limits on the hydrogen chemical potential in ZnO

## Question

A supercell calculation of a hydrogen impurity in ZnO needs a value for the hydrogen chemical potential. At a given oxygen chemical potential, the lowest formation energies that equilibrium permits belong to the highest hydrogen chemical potential that the competing phases allow.

Measure $\mu_{\rm Zn}$, $\mu_{\rm O}$ and $\mu_{\rm H}$ per atom, from zinc metal, half an O$_2$ molecule and half an H$_2$ molecule at 0 K, zero-point energies included. On this scale the formation energies are $h=-3.6$ eV for ZnO, $w=-2.5$ eV for a gaseous water molecule and $-1.3$ eV for gaseous H$_2$O$_2$. All three are rough typical values. Assume that zinc hydride and zinc peroxide do not form and, until part (e), that no hydroxide or condensed water forms.

### (a) Find the permitted range of $\mu_{\rm O}$ and the maximum $\mu_{\rm H}$ at each point of it.

**Answer.** The crystal is in equilibrium with its atomic reservoirs, so adding one formula unit costs nothing:

$$\mu_{\rm Zn}+\mu_{\rm O}=h .$$

Zinc metal does not precipitate if $\mu_{\rm Zn}\le 0$, and oxygen gas does not form if $\mu_{\rm O}\le 0$. Inserting $\mu_{\rm Zn}=h-\mu_{\rm O}$ into the first condition gives $\mu_{\rm O}\ge h$. The range is therefore

$$h\le\mu_{\rm O}\le 0 ,$$

with the oxygen-rich end at $\mu_{\rm O}=0$ and the zinc-rich end at $\mu_{\rm O}=h$.

A phase stays absent if its atoms are worth no more in the reservoirs than in that phase. For the two hydrogen phases this means

$$2\mu_{\rm H}\le 0,\qquad 2\mu_{\rm H}+\mu_{\rm O}\le w .$$

Both conditions must hold, so the smaller bound decides:

$$\mu_{\rm H}^{\max}(\mu_{\rm O})=\min\left[0,\ \frac{w-\mu_{\rm O}}{2}\right].\tag{1}$$

Hydrogen peroxide would require $2\mu_{\rm H}+2\mu_{\rm O}\le-1.3$ eV, or $\mu_{\rm H}\le-0.65\ \text{eV}-\mu_{\rm O}$. This bound lies above the water bound by

$$(-0.65\ \text{eV}-\mu_{\rm O})-\left(-1.25\ \text{eV}-\frac{\mu_{\rm O}}{2}\right)=0.60\ \text{eV}-\frac{\mu_{\rm O}}{2}>0$$

for every $\mu_{\rm O}\le0$. It never becomes the limit.

### (b) Plot the result from oxygen-rich to zinc-rich conditions and locate the change of limiting phase. When does such a change exist?

**Answer.** The two bounds in (1) meet where $(w-\mu_{\rm O})/2=0$, that is, at

$$\mu_{\rm O}=w=-2.5\ \text{eV},\qquad \mu_{\rm Zn}=h-w=-1.1\ \text{eV}.$$

The graph consists of two straight lines through these points:

| $\mu_{\rm O}$ (eV) | $\mu_{\rm H}^{\max}$ (eV) | limit |
|---:|---:|:---|
| 0.00 | −1.25 | water |
| −1.20 | −0.65 | water |
| −2.50 | 0.00 | both |
| −3.60 | 0.00 | H$_2$ |

From the oxygen-rich end, $\mu_{\rm H}^{\max}$ rises by half an eV for each eV by which $\mu_{\rm O}$ falls, because one oxygen atom binds two hydrogen atoms. Beyond the kink it is constant. The numerical output contains the plot with more points.

The kink can also be found without inequalities. Take a closed box with one Zn, two O and four H atoms. Its lowest-energy contents are ZnO, H$_2$O and H$_2$. One further oxygen atom turns an H$_2$ molecule into water and changes the energy by $w$, so $\mu_{\rm O}=w$. Numerical minimization of the energy over the amounts of all phases, followed by differentiation with respect to the number of oxygen atoms, gives $-2.500$ eV.

The kink lies inside the range if $h<w$. To see what this means, write the formation energies in terms of total energies $E$:

$$h=E_{\rm ZnO}-E_{\rm Zn}-\tfrac12E_{\rm O_2},\qquad
w=E_{\rm H_2O}-E_{\rm H_2}-\tfrac12E_{\rm O_2}.$$

Subtraction removes the oxygen molecule:

$$w-h=E_{\rm Zn}+E_{\rm H_2O}-E_{\rm ZnO}-E_{\rm H_2}.$$

This is the energy of the reaction ZnO + H$_2$ → Zn + H$_2$O. A kink exists if the reaction costs energy, so that hydrogen does not reduce the oxide at 0 K. Here the cost is $1.1$ eV, which is also the width of the H$_2$-limited stretch, or 31 % of the range.

A model oxide with formation energy $-1.6$ eV would fail the condition. Water would then be the limit throughout, and at the metal-rich end $\mu_{\rm H}^{\max}=(-2.5+1.6)/2=-0.45$ eV.

The cancellation also helps to judge computed energies. If the energy of O$_2$ per atom is too high by $\delta$ and all other energies are right, $h$ and $w$ both become too low by $\delta$. The width $w-h$ is unchanged, but the oxygen-rich value $\mu_{\rm H}^{\max}=w/2$ is too low by $\delta/2$.

### (c) At a fixed Fermi level, how do the lowest formation energies of interstitial hydrogen and of hydrogen on an oxygen site change across the range?

**Answer.** A formation energy contains $-\mu$ for each atom taken from a reservoir and $+\mu$ for each atom returned. At fixed charge state and Fermi level, the parts that vary are

$$\Delta E_{\rm int}=-\mu_{\rm H},\qquad \Delta E_{\rm site}=\mu_{\rm O}-\mu_{\rm H}.$$

On the water-limited stretch, (1) turns these into

$$\Delta E_{\rm int}=\frac{\mu_{\rm O}-w}{2},\qquad
\Delta E_{\rm site}=\mu_{\rm O}-\frac{w-\mu_{\rm O}}{2}=\frac{3\mu_{\rm O}-w}{2}.$$

On the H$_2$-limited stretch they are $0$ and $\mu_{\rm O}$. The slopes against $\mu_{\rm O}$ thus change at the kink from $1/2$ to $0$ for the interstitial, and from $3/2$ to $1$ for the oxygen site.

From the oxygen-rich to the zinc-rich end, $\mu_{\rm H}$ rises by 1.25 eV and $\mu_{\rm O}$ falls by 3.60 eV. The formation energies change by

$$-1.25\ \text{eV}\quad\text{(interstitial)},\qquad -3.60-1.25=-4.85\ \text{eV}\quad\text{(oxygen site)}.$$

The whole gain of the interstitial is reached at the kink. Making the conditions still richer in zinc favours the oxygen-site impurity but leaves the interstitial unchanged.

### (d) The crystal is now held at 600 K with gases at 1 bar. Where is the change of limiting phase, and what gas mixture produces it?

**Answer.** Let $g_X$ be the thermal part of the free energy per molecule of a pure ideal gas $X$ at $p=1$ bar. It includes translation, rotation and vibration, and for O$_2$ also the threefold spin degeneracy; the zero-point energy is already in $w$. With rough molecular geometries and vibrational quanta, and classical rotation,

$$g_{\rm H_2}=-0.756\ \text{eV},\quad g_{\rm O_2}=-1.221\ \text{eV},\quad g_{\rm H_2O}=-1.112\ \text{eV}.$$

In a mixture each molecule gains $kT\ln(p_X/p)$, where $p_X$ is its partial pressure. Equilibrium with both hydrogen gases requires

$$2\mu_{\rm H}=g_{\rm H_2}+kT\ln\frac{p_{\rm H_2}}{p},\qquad
2\mu_{\rm H}+\mu_{\rm O}=w+g_{\rm H_2O}+kT\ln\frac{p_{\rm H_2O}}{p}.\tag{2}$$

Subtracting the first equation from the second gives

$$\mu_{\rm O}=\mu_c+kT\ln\frac{p_{\rm H_2O}}{p_{\rm H_2}},\qquad \mu_c=w+g_{\rm H_2O}-g_{\rm H_2}.\tag{3}$$

The change of limiting phase, $\mu_{\rm O}=\mu_c$, therefore means equal partial pressures of steam and hydrogen. Numerically,

$$\mu_c=-2.5-1.112+0.756=-2.856\ \text{eV}.$$

Heat moves the kink by $-0.356$ eV, because steam has the lower thermal free energy and is favoured over H$_2$. The third decimal is not significant: quantum rotational levels and measured molecular constants lower $g_{\rm H_2}$ by about 4 meV and give a shift close to $-0.352$ eV.

If the two gases share the total pressure $p$, the kink is rounded. Solve (2) for the pressure fractions and set their sum to one:

$$e^{(2\mu_{\rm H}-g_{\rm H_2})/kT}+e^{(2\mu_{\rm H}+\mu_{\rm O}-w-g_{\rm H_2O})/kT}=1 .$$

Division by $e^{2\mu_{\rm H}/kT}$ yields

$$e^{-2\mu_{\rm H}/kT}=e^{-g_{\rm H_2}/kT}+e^{-(w+g_{\rm H_2O}-\mu_{\rm O})/kT}.$$

Away from the kink one term dominates and the corresponding straight line returns, except within about 0.1 eV of the oxygen-rich end, where oxygen gas takes up part of the total pressure. At $\mu_{\rm O}=\mu_c$ the terms are equal, so

$$\mu_{\rm H}=\frac{g_{\rm H_2}}2-\frac{kT}{2}\ln2 .$$

With $kT=0.0517$ eV the lowering is 18 meV, small beside the shift of the kink.

The sum of fractions omits oxygen gas. This is justified near the kink. From $2\mu_{\rm O}=g_{\rm O_2}+kT\ln(p_{\rm O_2}/p)$,

$$\log_{10}\frac{p_{\rm O_2}}{p}=\frac{2\mu_c-g_{\rm O_2}}{kT\ln10}
=\frac{-5.712+1.221}{0.119}\approx-38 .$$

So small an oxygen pressure cannot be metered directly. The ratio of steam to hydrogen can set $\mu_{\rm O}$ instead: each factor of ten in the ratio moves it by 0.119 eV.

### (e) Which neglected effects matter most for these numbers?

**Answer.** *Condensed water and hydroxide.* If Zn(OH)$_2$ has energy $E_{\rm hyd}$ relative to the elements, its absence requires

$$\mu_{\rm Zn}+2\mu_{\rm O}+2\mu_{\rm H}\le E_{\rm hyd}.$$

Replacing $\mu_{\rm Zn}$ by $h-\mu_{\rm O}$ leaves $2\mu_{\rm H}+\mu_{\rm O}\le E_{\rm hyd}-h$, a line parallel to the water bound. If the hydroxide binds a gaseous water molecule to ZnO with energy $b$, then $E_{\rm hyd}=h+w-b$, and $w$ is replaced by $w-b$. Ice has the same effect with its own binding energy. A rough $b=0.5$ eV for either moves the 0 K kink to $-3.0$ eV and the oxygen-rich $\mu_{\rm H}^{\max}$ to $-1.5$ eV. This is the largest correction to the 0 K diagram considered here.

At 600 K and 1 bar, the gas gains 1.1 eV from its thermal free energy and forgoes only 0.5 eV of binding. Steam is then the relevant phase, provided that the thermal free energy of the condensed phase contributes less than about 0.6 eV. For pure water the rival at this temperature is the liquid; its vapour pressure of about 120 bar leaves steam at 1 bar favoured by about 0.24 eV. For zinc hydroxide this is supported by measured enthalpies and entropies: extrapolated to 600 K, they show the release of steam lowering the free energy by about 0.4 eV.

*The solids.* Per formula unit, ZnO has three more vibrations than zinc metal has per atom. Giving these a rough quantum of 0.05 eV, and letting the others cancel, moves the zinc-rich end from $-3.60$ to $-3.67$ eV. The cancellation is only partial: measured heat capacities and entropies of zinc and ZnO give a smaller shift, about $-0.02$ eV. The kink at $-2.86$ eV remains well inside the range.

### (f) A calculation uses the H$_2$ limit at the oxygen-rich end at 600 K. How large is the error, and how far does the model apply to real ZnO?

**Answer.** With O$_2$ and steam each at 1 bar, $\mu_{\rm O}=g_{\rm O_2}/2=-0.611$ eV. The water limit is

$$\mu_{\rm H}=\frac{w+g_{\rm H_2O}-\mu_{\rm O}}2=\frac{-2.5-1.112+0.611}{2}=-1.50\ \text{eV},$$

whereas the H$_2$ limit is $g_{\rm H_2}/2=-0.38$ eV. The latter is too high by 1.12 eV. For dilute interstitials at a fixed Fermi level, the concentration is overestimated by

$$e^{1.123/0.0517}\approx3\times10^{9}.$$

The exponent magnifies the uncertainty of the rough inputs, so at best the order of magnitude is meaningful. If the hydrogen donors themselves move the Fermi level, the factor changes.

For real ZnO, $h$ and $w$ are of typical size, but neither was computed here from first principles. An error in $w$ moves the kink by the same amount and the oxygen-rich limit by half of it. The model also assumes that hydrogen, oxygen and the crystal reach equilibrium. A source of atomic hydrogen can exceed the bound as long as the atoms do not combine into H$_2$ or water. Conversely, a crystal that exchanges hydrogen slowly, or a gas that contains little of it, may stay far below. In equilibrium, equation (1) is a ceiling at 0 K. With the thermal terms of part (d) it becomes the ceiling for a hot crystal under gases at 1 bar, and a higher gas pressure raises it; on the water-limited stretch the rise ends when steam condenses, near 120 bar at 600 K, which amounts to about 0.12 eV at fixed $\mu_{\rm O}$. The actual $\mu_{\rm H}$ depends on the hydrogen supplied.

## Calculated quantities

```
Input: formation energy of ZnO (rough)      -3.6 eV
Input: formation energy of H2O gas (rough)  -2.5 eV
Input: formation energy of H2O2 (rough)     -1.3 eV
Maximum mu_H, O-rich (top) to Zn-rich (bottom), in eV
 mu_O   mu_Zn   mu_H  limit  plot: left -1.25, right 0
 0.00  -3.60  -1.250  H2O   |*                    |
-0.30  -3.30  -1.100  H2O   |  *                  |
-0.60  -3.00  -0.950  H2O   |     *               |
-0.90  -2.70  -0.800  H2O   |       *             |
-1.20  -2.40  -0.650  H2O   |          *          |
-1.50  -2.10  -0.500  H2O   |            *        |
-1.80  -1.80  -0.350  H2O   |              *      |
-2.10  -1.50  -0.200  H2O   |                 *   |
-2.40  -1.20  -0.050  H2O   |                   * |
-2.50  -1.10   0.000  both  |                    *|
-2.70  -0.90   0.000  H2    |                    *|
-3.00  -0.60   0.000  H2    |                    *|
-3.30  -0.30   0.000  H2    |                    *|
-3.60   0.00   0.000  H2    |                    *|
Kink from energy minimization: mu_O         -2.500 eV
Kink from energy minimization: mu_Zn        -1.100 eV
Width of the H2-limited stretch             1.100 eV
Share of the window limited by H2           30.6 %
Change of formation energy, O-rich to Zn-rich:
  interstitial H                            -1.250 eV
  H on an O site                            -4.850 eV
Weak model oxide: formation energy          -1.6 eV
  its mu_H at the metal-rich end            -0.450 eV
Input: binding in ice or hydroxide (rough)  0.5 eV
  kink with that binding: mu_O              -3.000 eV
  O-rich mu_H with that binding             -1.500 eV
Temperature, pressure                       600 K, 1 bar
  kT                                        0.0517 eV
  thermal free energy g of H2               -0.756 eV
  thermal free energy g of O2               -1.221 eV
  thermal free energy g of H2O              -1.112 eV
  classical-rotor error, H2 and H2O         2.54, 0.39 meV
  O-rich end: mu_O                          -0.611 eV
  O-rich end: mu_H (water limit)            -1.501 eV
  kink: mu_O                                -2.856 eV
  shift of the kink by heat                 -0.356 eV
  H2 limit: mu_H                            -0.378 eV
  Zn-rich end: mu_O (rough solid term)      -3.674 eV
  lowering of mu_H at the rounded kink      17.9 meV
  mu_O per decade of p_H2O/p_H2             0.119 eV
  log10 of O2 pressure in bar at the kink   -37.7
  O-rich mu_H error if H2 limit is used     1.123 eV
  resulting factor in H concentration       2.7e+09
```
